# The phase-shift neutrality rule of a jellium surface, derived twice: test program

```python
"""
Phase-shift neutrality rule of a jellium surface (Sugiyama-Langreth).

Background of density nbar = kF^3/(3 pi^2) fills z < 0. Normal states behave as
sin(k z - gamma(k)) deep in the metal, with gamma(0) = 0. Result under test:
   (2/kF^2) * integral_0^kF k gamma(k) dk
        = pi/4 + 2 pi^2 q/kF^2 - pi * sum_b (1 + kappa_b^2/kF^2)
q: excess electrons per area; b: surface states at energy -kappa_b^2/2.
A neutral surface without surface states gives pi/4.
Algebra in atomic units; printed numbers mainly in eV and angstrom.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit, gamma as gamma_function
from pyscf.dft import libxc

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10      # angstrom
PI = np.pi

# ---------------- chosen round parameters of the model gate ----------------
density_A3 = 0.05          # electrons per cubic angstrom
barrier_eV = 3.0           # barrier top above the Fermi level
grain_change_eV = 0.2      # barrier difference between two grains
permittivity = 20.0
field_MVcm = 2.0
breakdown_MVcm = 5.0       # rough
oxide_thickness_A = 20.0
oxide_mass = 0.2           # rough tunnelling mass, free-electron masses
temperature_K = 400.0

nbar = density_A3 * BOHR**3
kF = (3 * PI**2 * nbar) ** (1 / 3)
EF = kF**2 / 2
V0 = EF + barrier_eV / HARTREE


def gauss_nodes(lower, upper, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return lower + (upper - lower) * (x + 1) / 2, w * (upper - lower) / 2


k, wk = gauss_nodes(0.0, kF, 200)
occupation = kF**2 - k**2
DAMP = 60.0                # length of the smooth cutoff deep in the metal


def cutoff(z):
    """Equals 1 near the surface; removes the endless Friedel tail smoothly."""
    return np.exp(-(np.minimum(z, 0.0) / DAMP) ** 4)


background_charge = nbar * DAMP * gamma_function(1.25)
background_moment = -nbar * DAMP**2 * np.sqrt(PI) / 4


def phase_average(phase):
    return 2 / kF**2 * np.sum(wk * k * phase)


# ---------------- smooth barriers solved numerically ----------------
h = 0.02
z = -130.0 + h * np.arange(7751)


def smooth_potential(well_depth):
    wall = V0 / (1 + np.exp(-z / 0.7))
    return wall - well_depth * np.exp(-(((z + 3.0) / 1.5) ** 2))


def scattering_states(kvalues, potential):
    """Numerov from the barrier inward; returns unit-amplitude states, gamma."""
    psi = np.zeros((len(z), len(kvalues)))
    weight = 1 - h**2 / 12 * (2 * potential[:, None] - kvalues[None, :] ** 2)
    decay = np.sqrt(2 * potential[-1] - kvalues**2)
    psi[-1] = 1e-12
    psi[-2] = 1e-12 * np.exp(decay * h)
    for i in range(len(z) - 2, 0, -1):
        psi[i - 1] = ((12 - 10 * weight[i]) * psi[i]
                      - weight[i + 1] * psi[i + 1]) / weight[i - 1]
    first = int(round((-60.0 - z[0]) / h))
    second = first + 100
    gap = z[second] - z[first]
    sine = psi[first]
    cosine = (psi[second] - sine * np.cos(kvalues * gap)) / np.sin(kvalues * gap)
    phase = kvalues * z[first] - np.arctan2(sine, cosine)
    phase = np.unwrap(2 * phase) / 2
    phase -= PI * np.round(phase[0] / PI)
    return psi / np.hypot(sine, cosine), phase


def surface_analysis(well_depth):
    """Charge from the density itself, phase average from the asymptotics."""
    potential = smooth_potential(well_depth)
    states, phase = scattering_states(k, potential)
    electron_density = states**2 @ (wk * occupation) / PI**2
    energies, vectors = eigh_tridiagonal(
        1 / h**2 + potential, np.full(len(z) - 1, -0.5 / h**2),
        select="v", select_range=(-5.0, -1e-3))
    for j, energy in enumerate(energies):
        electron_density += (EF - energy) / PI * vectors[:, j] ** 2 / h
    charge = simpson(electron_density * cutoff(z), x=z) - background_charge
    return charge, phase_average(phase), energies


charge_s, average_s, bound_s = surface_analysis(-0.05)
assert len(bound_s) == 0
assert abs(average_s - (PI / 4 + 2 * PI**2 * charge_s / kF**2)) < 1e-4
edge_s = charge_s / nbar                 # edge position that gives neutrality
neutral_average_s = average_s - edge_s * 2 * kF / 3
assert abs(neutral_average_s - PI / 4) < 1e-4

charge_b, average_b, bound_b = surface_analysis(0.4)
assert len(bound_b) == 1
neutral_average_b = average_b - charge_b / nbar * 2 * kF / 3
bound_rule = PI / 4 - PI * np.sum(1 - 2 * bound_b / kF**2)
assert abs(neutral_average_b - bound_rule) < 2e-4

# single-state integral against the derivative of the phase
k0, dk, depth = 0.4, 1e-3, 40.0
states3, phase3 = scattering_states(np.array([k0 - dk, k0, k0 + dk]),
                                    smooth_potential(-0.05))
start = int(round((-depth - z[0]) / h))
state_integral = simpson(states3[start:, 1] ** 2, x=z[start:])
phase_slope = (phase3[2] - phase3[0]) / (2 * dk)
state_formula = ((depth + phase_slope) / 2
                 - np.sin(2 * (k0 * depth + phase3[1])) / (4 * k0))
assert abs(state_integral - state_formula) < 1e-4


# ---------------- finite step: the worked example ----------------
def step_phase(kvalues, height, mass=1.0):
    """Phase due to penetration, without the part k*b from the wall position."""
    return np.arctan2(kvalues * np.sqrt(mass),
                      np.sqrt(2 * height - kvalues**2))


def wall_position(height, mass=1.0):
    return (PI / 4 - phase_average(step_phase(k, height, mass))) * 1.5 / kF


def step_charge(b, height, mass=1.0, kv=k, weights=wk * occupation):
    """Excess charge and its first moment from the density of a step at b."""
    extra = step_phase(kv, height, mass)
    zl = np.linspace(b - 130.0, b, 6501)
    inside = np.sin(np.outer(zl - b, kv) - extra) ** 2 @ weights / PI**2
    decay = np.sqrt(mass * (2 * height - kv**2))
    outside = np.sin(extra) ** 2 * weights / PI**2
    charge = (simpson(inside * cutoff(zl), x=zl) - background_charge
              + np.sum(outside / (2 * decay)))
    moment = (simpson(zl * inside * cutoff(zl), x=zl) - background_moment
              + np.sum(outside * (b / (2 * decay) + 1 / (4 * decay**2))))
    return charge, moment


s = kF / np.sqrt(2 * V0)
b_step = 1.5 / kF * (PI / 4 - (1 - 1 / (2 * s**2)) * np.arcsin(s)
                     - np.sqrt(1 - s**2) / (2 * s))
charge_step, moment_step = step_charge(b_step, V0)
assert abs(charge_step) * 2 * PI**2 / kF**2 < 1e-5

# infinite wall: neutral position and dipole moment
b_hard = 3 * PI / (8 * kF)
charge_hard, moment_hard = step_charge(b_hard, 0.5 * (1e6 * kF) ** 2)
assert abs(charge_hard) * 2 * PI**2 / kF**2 < 1e-5
moment_formula = nbar * (3 / (4 * kF**2) - b_hard**2 / 2)
assert abs(moment_hard / moment_formula - 1) < 2e-3

# the sine term deep in the metal tends to pi kF^2/8
kd, wd = gauss_nodes(0.0, kF, 1000)
gamma_d = kd * b_step + step_phase(kd, V0)
sine_term = np.sum(wd * (kF**2 - kd**2)
                   * np.sin(2 * kd * 400.0 + 2 * gamma_d) / (4 * kd))
assert abs(sine_term / (PI * kF**2 / 8) - 1) < 1e-4


# gate charge from the oxide field
def gate_charge(field):
    return const.epsilon_0 * permittivity * field * 1e8       # C/m^2


def electrons_per_area(field):
    return gate_charge(field) / const.e * 1e-20 * BOHR**2     # atomic units


q_gate = electrons_per_area(field_MVcm)
shift_gate = 2 * PI**2 * q_gate / kF**2
b_charged = b_step + shift_gate * 1.5 / kF
assert abs(step_charge(b_charged, V0)[0] / q_gate - 1) < 1e-3
shift_breakdown = 2 * PI**2 * electrons_per_area(breakdown_MVcm) / kF**2

# second grain, and a light mass in the barrier (parallel mass unchanged)
V_grain = V0 + grain_change_eV / HARTREE
b_grain = wall_position(V_grain)
b_mass = wall_position(V0, oxide_mass)
for position, height, mass in ((b_grain, V_grain, 1.0), (b_mass, V0, oxide_mass)):
    assert abs(step_charge(position, height, mass)[0]) * 2 * PI**2 / kF**2 < 1e-5


# temperature: weight k becomes k f(k)
def thermal_wall(kT):
    low, high = np.sqrt(2 * (EF - 20 * kT)), np.sqrt(2 * (EF + 20 * kT))
    ka, wa = gauss_nodes(0.0, low, 200)
    kb, wb = gauss_nodes(low, high, 200)
    kt, wt = np.concatenate((ka, kb)), np.concatenate((wa, wb))

    def thermal_weights(mu):
        return wt * 2 * kT * np.logaddexp(0.0, (mu - kt**2 / 2) / kT)

    mu = brentq(lambda m: np.sum(thermal_weights(m)) / (2 * PI**2) - nbar,
                0.8 * EF, 1.2 * EF, xtol=1e-14)
    fermi = wt * kt * expit((mu - kt**2 / 2) / kT)
    mean_phase = np.sum(fermi * step_phase(kt, V0)) / np.sum(fermi)
    mean_k = np.sum(fermi * kt) / np.sum(fermi)
    return (PI / 4 - mean_phase) / mean_k, kt, thermal_weights(mu)


b_hot, k_hot, weights_hot = thermal_wall(0.1 / HARTREE)
charge_hot = step_charge(b_hot, V0, 1.0, k_hot, weights_hot)[0]
assert abs(charge_hot) * 2 * PI**2 / kF**2 < 1e-5
kT_use = const.k * temperature_K / const.e / HARTREE
b_use = thermal_wall(kT_use)[0]

# tunnelling factor at the Fermi level, and a single pass from the step's density
# to a new step height; this is not self-consistent, and the converged LDA step
# lies above V0, not below it
kappa_oxide = np.sqrt(2 * oxide_mass * barrier_eV / HARTREE)
tunnelling = np.exp(-2 * kappa_oxide * oxide_thickness_A / BOHR)
dipole_step = 4 * PI * moment_step
vxc_output = libxc.eval_xc("LDA_X,LDA_C_PW", np.array([nbar]), spin=0, deriv=1)[1]
vxc = float(np.ravel(vxc_output[0])[0])
own_step = dipole_step - vxc
assert own_step > EF
b_own = wall_position(own_step)

# ---------------- printed numbers ----------------
print(f"electron density = {density_A3:.3f} 1/angstrom^3")
print(f"Fermi wavevector = {kF / BOHR:.4f} 1/angstrom")
print(f"Fermi energy = {EF * HARTREE:.3f} eV")
print(f"barrier above Fermi level = {barrier_eV:.2f} eV")
print(f"step height above band bottom = {V0 * HARTREE:.3f} eV")
print(f"pi/4 = {PI / 4:.6f} rad")
print(f"smooth barrier: direct charge = {charge_s / BOHR**2:.6f} 1/angstrom^2")
print(f"smooth barrier: phase average = {average_s:.6f} rad")
print(f"smooth barrier: neutral edge at {edge_s * BOHR:.4f} angstrom")
print(f"smooth barrier: neutral average = {neutral_average_s:.6f} rad")
print(f"surface state energy = {bound_b[0] * HARTREE:.3f} eV")
print(f"with surface state: neutral average = {neutral_average_b:.5f} rad")
print(f"with surface state: rule gives {bound_rule:.5f} rad")
print(f"one state, k = {k0 / BOHR:.4f} 1/angstrom, depth = {depth * BOHR:.3f} angstrom")
print(f"one state: direct integral = {state_integral * BOHR:.5f} angstrom")
print(f"one state: phase formula = {state_formula * BOHR:.5f} angstrom")
print(f"sine term / (pi kF^2/8) at finite depth = {sine_term / (PI * kF**2 / 8):.6f}")
print(f"infinite wall distance = {b_hard * BOHR:.4f} angstrom")
print(f"step wall distance = {b_step * BOHR:.4f} angstrom = {b_step * BOHR / 10:.5f} nm")
print(f"step: kF/kV = {s:.4f}")
for fraction in (0.25, 0.5, 0.75, 1.0):
    kk = fraction * kF
    value = kk * b_step + step_phase(kk, V0)
    print(f"step: phase at k/kF = {fraction:.2f} is {value:.4f} rad")
average_step = phase_average(k * b_step + step_phase(k, V0))
print(f"step: phase average = {average_step:.6f} rad")
print(f"step: direct charge = {charge_step / BOHR**2:.1e} 1/angstrom^2")
print(f"second grain barrier = {barrier_eV + grain_change_eV:.2f} eV")
print(f"second grain wall distance = {b_grain * BOHR:.4f} angstrom")
print(f"second grain phase at kF = {kF * b_grain + step_phase(kF, V_grain):.4f} rad")
print(f"relative permittivity = {permittivity:.0f}")
print(f"oxide field = {field_MVcm:.1f} MV/cm")
print(f"gate charge = {gate_charge(field_MVcm) * 100:.3f} uC/cm2")
print(f"gate electrons = {q_gate / BOHR**2:.5f} 1/angstrom^2")
print(f"shift of phase average = {shift_gate:.4f} rad")
print(f"shift relative to pi/4 = {100 * shift_gate / (PI / 4):.2f} percent")
print(f"equivalent wall shift = {(b_charged - b_step) * BOHR:.4f} angstrom")
print(f"rough breakdown field = {breakdown_MVcm:.1f} MV/cm")
print(f"shift of average at breakdown = {shift_breakdown:.4f} rad")
print(f"rough oxide mass = {oxide_mass:.2f} free-electron masses")
print(f"wall distance with oxide mass along the normal only = {b_mass * BOHR:.4f} angstrom")
print(f"temperature of use = {temperature_K:.0f} K")
print(f"wall change from temperature at fixed density and barrier = {(b_use - b_step) * BOHR:.2e} angstrom")
print(f"thermal test at kT = 0.1 eV: charge = {charge_hot / BOHR**2:.1e} 1/angstrom^2")
print(f"oxide thickness = {oxide_thickness_A:.1f} angstrom")
print(f"tunnelling factor through oxide = {tunnelling:.2e}")
print(f"dipole step from density = {dipole_step * HARTREE:.3f} eV")
print(f"bulk LDA exchange-correlation potential = {vxc * HARTREE:.3f} eV")
print(f"dipole plus xc step toward vacuum = {own_step * HARTREE:.3f} eV")
print(f"wall distance for that step = {b_own * BOHR:.4f} angstrom")
print("ALL CHECKS PASSED")
```

Printed output:

```
electron density = 0.050 1/angstrom^3
Fermi wavevector = 1.1397 1/angstrom
Fermi energy = 4.949 eV
barrier above Fermi level = 3.00 eV
step height above band bottom = 7.949 eV
pi/4 = 0.785398 rad
smooth barrier: direct charge = -0.058218 1/angstrom^2
smooth barrier: phase average = -0.099298 rad
smooth barrier: neutral edge at -1.1644 angstrom
smooth barrier: neutral average = 0.785392 rad
surface state energy = -4.642 eV
with surface state: neutral average = -5.30315 rad
with surface state: rule gives -5.30321 rad
one state, k = 0.7559 1/angstrom, depth = 21.167 angstrom
one state: direct integral = 10.95669 angstrom
one state: phase formula = 10.95670 angstrom
sine term / (pi kF^2/8) at finite depth = 0.999995
infinite wall distance = 1.0337 angstrom
step wall distance = 0.2857 angstrom = 0.02857 nm
step: kF/kV = 0.7890
step: phase at k/kF = 0.25 is 0.2800 rad
step: phase at k/kF = 0.50 is 0.5684 rad
step: phase at k/kF = 0.75 is 0.8775 rad
step: phase at k/kF = 1.00 is 1.2349 rad
step: phase average = 0.785398 rad
step: direct charge = 9.0e-10 1/angstrom^2
second grain barrier = 3.20 eV
second grain wall distance = 0.2967 angstrom
second grain phase at kF = 1.2317 rad
relative permittivity = 20
oxide field = 2.0 MV/cm
gate charge = 3.542 uC/cm2
gate electrons = 0.00221 1/angstrom^2
shift of phase average = 0.0336 rad
shift relative to pi/4 = 4.28 percent
equivalent wall shift = 0.0442 angstrom
rough breakdown field = 5.0 MV/cm
shift of average at breakdown = 0.0840 rad
rough oxide mass = 0.20 free-electron masses
wall distance with oxide mass along the normal only = 0.6507 angstrom
temperature of use = 400 K
wall change from temperature at fixed density and barrier = -6.09e-05 angstrom
thermal test at kT = 0.1 eV: charge = 8.9e-10 1/angstrom^2
oxide thickness = 20.0 angstrom
tunnelling factor through oxide = 1.28e-07
dipole step from density = 0.933 eV
bulk LDA exchange-correlation potential = -6.364 eV
dipole plus xc step toward vacuum = 7.297 eV
wall distance for that step = 0.2457 angstrom
ALL CHECKS PASSED
```
